# Finding a thin film's modulus from its wrinkle wavelength

**Question**

I have a glassy polymer film, 100 nm thick, bonded to a thick slab of silicone rubber. When I compress the slab slightly along one direction, the film wrinkles with a wavelength of 5 µm. The plane-strain modulus of the rubber is 2.4 MPa. I am asked to infer the plane-strain modulus of the film.

I tried treating the film as an Euler column, but then the buckling force falls as the wavelength grows, so the longest wave should win and no particular wavelength is selected. The rubber must prevent this, but I don't know what stiffness to give it, since it is a deep solid and not a row of springs. How does the wavelength fix the film modulus, and how far can I trust the number?

**Answer**

The rubber does act as a row of springs for a sinusoidal wrinkle, but with a spring constant that depends on the wavelength. Once that constant is known, the rest is a minimization.

**Conventions.** Let $h$ be the film thickness, $\lambda$ the wavelength and $k=2\pi/\lambda$. The plane-strain moduli are $E_f'=E_f/(1-\nu_f^2)$ for the film and $E_s'=E_s/(1-\nu_s^2)$ for the substrate. They appear because wrinkling causes no stretch along the crests. I also assume that the slab is kept from widening in that direction as it is compressed. Both materials are taken as linear, isotropic and elastic, with $kh\ll1$ and $E_f'\gg E_s'$. The film is free of stress before you compress it, and compression is counted positive.

**1. Stiffness of the substrate**

The substrate fills $y\le0$, and its surface is displaced vertically by $A\cos kx$. Try displacements that decay with depth,

$$u=(a+bky)e^{ky}\sin kx,\qquad w=(c+dky)e^{ky}\cos kx ,$$

where $c=A$. Equilibrium requires $(1-2\nu_s)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$. The ingredients are

$$\nabla^2u=2bk^2e^{ky}\sin kx,\qquad \nabla^2w=2dk^2e^{ky}\cos kx,$$

$$\nabla\cdot\mathbf u=k\,[a+c+d+(b+d)ky]\,e^{ky}\cos kx .$$

In the $x$ equation the term proportional to $y$ must vanish, so $b=-d$. The remaining term gives $2(1-2\nu_s)b=a+c+d$, or

$$a+c=-(3-4\nu_s)d .$$

The $y$ equation then gives the same condition. The normal stress at the surface is $2G[\partial_yw+\nu_s\nabla\cdot\mathbf u/(1-2\nu_s)]$, with $G$ the shear modulus. At $y=0$ the divergence has amplitude $k(a+c+d)=-2(1-2\nu_s)kd$, so the stress amplitude is

$$\sigma=2Gk\,[c+d-2\nu_sd]=2Gk\,[c+(1-2\nu_s)d].$$

One more condition is needed, and it depends on how the film holds the surface.

*No shear traction.* Setting $\partial_yu+\partial_xw=0$ at $y=0$ gives $a+b-c=0$, so $a=c+d$. Inserting this above gives $2c+d=-(3-4\nu_s)d$, hence $d=-c/[2(1-\nu_s)]$ and

$$\sigma=\frac{Gk}{1-\nu_s}A=\frac{E_s'k}{2}A ,$$

because $E_s'=2G/(1-\nu_s)$.

*No tangential displacement.* A bonded stiff film resists being stretched at the period of the wrinkle, so to leading order in $kh$ it holds $u=0$ at the surface. Then $a=0$, $d=-c/(3-4\nu_s)$, and

$$\sigma=\frac{4G(1-\nu_s)k}{3-4\nu_s}A=\frac{4(1-\nu_s)^2}{3-4\nu_s}\,\frac{E_s'k}{2}A .$$

For an incompressible substrate, $\nu_s=1/2$, the extra factor is 1. The reason is visible in the first case: there $a=c+d$ vanishes at $\nu_s=1/2$, so the free surface does not move sideways anyway. For rubber we may therefore use $\sigma=(E_s'k/2)A$. Long waves deform a deeper layer, a few times $1/k$ in depth, but with smaller strain, and the spring constant falls as $k$.

**2. Force balance on the film**

When the film bends, the strain at height $z$ from its midplane is $-zw''$. The bending stiffness per unit width is thus

$$B=E_f'\int_{-h/2}^{h/2}z^2\,dz=\frac{E_f'h^3}{12}.$$

Let $N$ be the compressive force per unit width in the film. The substrate pulls a raised part of the film down, so

$$Bw''''+Nw''=-\frac{E_s'k}{2}w .$$

With $w=A\cos kx$, we have $w''=-k^2w$ and $w''''=k^4w$. Dividing by $k^2w$ gives

$$N(k)=Bk^2+\frac{E_s'}{2k}.$$

The first term is your Euler column, which favours long waves. The second comes from deforming the rubber. Although the spring constant falls for long waves, a longer wave needs a larger amplitude to take up the same shortening, and the net effect is a term that grows with wavelength. As $N$ rises from zero, the first wrinkle to appear is the one with the smallest $N(k)$:

$$\frac{dN}{dk}=2Bk-\frac{E_s'}{2k^2}=0
\quad\Rightarrow\quad k^3=\frac{E_s'}{4B}=\frac{3E_s'}{E_f'h^3}.$$

The second derivative, $2B+E_s'/k^3$, is positive, so this is a minimum. Put $k=2\pi/\lambda$ and solve for the film modulus:

$$\boxed{E_f'=3E_s'\left(\frac{\lambda}{2\pi h}\right)^3}$$

**3. Your numbers**

The length ratio is

$$\frac{\lambda}{2\pi h}=\frac{5000\ \text{nm}}{2\pi\times100\ \text{nm}}=7.958,$$

and its cube is 503.9. Therefore

$$E_f'=3\times2.4\ \text{MPa}\times503.9=3628\ \text{MPa}\approx3.6\ \text{GPa}.$$

This is the plane-strain modulus. For Young's modulus you need the film's Poisson ratio. With a rough value of 0.33, $E_f=(1-0.33^2)E_f'\approx3.2$ GPa.

The assumptions can now be checked for consistency. The modulus ratio is about 1500 and $kh=0.126$, so the film is indeed stiff and thin compared with the wave.

The onset strain also follows. At the minimum $E_s'=4Bk^3$, so the substrate term equals $2Bk^2$ and

$$N_c=3Bk^2=\frac{E_f'h^3k^2}{4},\qquad
\varepsilon_c=\frac{N_c}{E_f'h}=\frac{(kh)^2}{4}.$$

Here $\varepsilon_c=0.39\%$ and $N_c=1.43$ N/m. Wrinkles should appear at a compression of about 0.4% if the slab cannot widen along the crests. If its sides are free, it widens by a strain $\nu_s\varepsilon$, which multiplies the compressive stress in the film by $1-\nu_f\nu_s$. The onset strain is then $\varepsilon_c/(1-\nu_f\nu_s)\approx0.47\%$ for $\nu_f=0.33$ and $\nu_s\approx0.5$, while the wavelength is unchanged within plate theory.

**4. What happens if you compress further**

Let the applied strain be $\varepsilon>\varepsilon_c$. Wrinkling takes up the length $\langle w'^2\rangle/2=k^2A^2/4\equiv S$ per unit length, leaving a membrane compression $\varepsilon-S$. The averages of $w^2$ and $w''^2$ are $A^2/2$ and $k^4A^2/2$, so the energy per unit area is

$$U=\frac{E_f'h}{2}(\varepsilon-S)^2+\frac{Bk^4A^2}{4}+\frac{E_s'kA^2}{8}
=\frac{E_f'h}{2}(\varepsilon-S)^2+S\,N(k).$$

At fixed $S$, the best $k$ is again the minimum of $N(k)$, so this small-slope model keeps the onset wavelength. Minimizing over $S$ gives $E_f'h(\varepsilon-S)=N_c$, that is $S=\varepsilon-\varepsilon_c$. With $k=2\sqrt{\varepsilon_c}/h$,

$$A=\frac{2}{k}\sqrt{\varepsilon-\varepsilon_c}=h\sqrt{\frac{\varepsilon}{\varepsilon_c}-1}.$$

At 2% compression this gives $A\approx200$ nm and a largest slope $kA\approx0.25$.

The model does not resolve changes of $\lambda$ of relative order $\varepsilon$. The simplest such change is geometric: if the number of wrinkles stays fixed and the material carries them along, then

$$\frac{\lambda(\varepsilon)}{\lambda_c}=\frac{1-\varepsilon}{1-\varepsilon_c},$$

where $\lambda_c$ is the onset wavelength. At 2% this ratio is 0.984, and its cube is 0.952. If your 5 µm was read at 2% compression, the formula gives a modulus about 5% too low, and the corrected value would be $3.63/0.952\approx3.8$ GPa. This estimate leaves out the nonlinear response of the rubber.

**5. How far to trust the result**

*Measurement.* Taking logarithms of the boxed formula and differentiating gives

$$\frac{\delta E_f'}{E_f'}=\frac{\delta E_s'}{E_s'}+3\frac{\delta\lambda}{\lambda}-3\frac{\delta h}{h}.$$

For independent errors of 2% in $\lambda$, 2% in $h$ and 5% in $E_s'$, the contributions are 6%, 6% and 5%. Their root sum of squares is 9.8%, or 0.36 GPa. With these assumed errors, I would quote $3.6\pm0.4$ GPa.

*Plate theory.* I compared the formula with a numerical solution of the full buckling problem: an incompressible neo-Hookean layer bonded to a neo-Hookean half-space, both compressed. This includes shear within the film and the initial strain. At your modulus ratio, inserting the computed onset wavelength in the formula overestimates the film modulus by 1.0%. At a ratio 100 times larger the excess is 0.04%. Between the two cases $(kh)^2$ falls by a factor of about 21, and so does the error, as expected for a correction of order $(kh)^2$. The size and even the sign of this correction depend on the film's elastic law. At your modulus ratio a compressible neo-Hookean film with $\nu_f=0.33$ gives an excess of 0.5%, and a St Venant–Kirchhoff film with the same $\nu_f$ gives a deficit of 1.4%. Read it as an uncertainty of one to two percent, and do not apply it as a correction. For a film only ten times stiffer than its substrate, the formula would give $kh=(3/10)^{1/3}\approx0.67$, and a thin-plate description would no longer be justified.

*Substrate.* With $\nu_s=0.49$, a rough value for silicone rubber, the bonding factor from section 1 changes the result by 0.04%. For a compressible substrate with $\nu_s=0.30$ it is 1.089. At the same $\lambda$, $h$ and $E_s'$, the inferred film modulus would then be about 9% higher. The deformation dies out over a few times $1/k=0.8$ µm, so a slab 1 mm deep has $kH\approx1260$ and its lower face has no appreciable influence. A soft layer only about a micrometre deep on a rigid support would need a different spring constant.

*Surface tension.* A constant summed tension $\gamma$ of the film's surface and interface offsets part of the compression, replacing $N$ by $N-\gamma$ in the force balance. This adds a constant to $N(k)$ and leaves the position of its minimum unchanged. With a rough $\gamma=0.04$ N/m, the onset force and strain rise by about 3%, but the wavelength does not change.

**Comparison with a real film.** Your numbers resemble polystyrene on silicone rubber at room temperature. Glassy polystyrene has a Young's modulus of roughly 3 GPa, so the inferred 3.2 GPa is reasonable, and a modulus of a few MPa is ordinary for such rubber. One assumption to watch in a real specimen is small strain. At 2% compression the model gives a bending strain of $k^2Ah/2=1.6\%$ at the film surfaces. Adding the membrane part, 0.4%, gives a peak compressive strain of 2.0% on one face, and subtracting it gives a peak tensile strain of 1.2% on the other. The first approaches the rough few-percent limit of elastic behaviour in a glassy polymer, and under the second a brittle one such as polystyrene may craze or crack. Once either happens, the linear film model cannot be relied on. Reading the wavelength just above onset avoids most of this strain as well as the 5% geometric shift. The values behind these estimates are listed in the numerical output below.

## Numbers as computed

```
film thickness: 100 nm
wavelength: 5.0 um
substrate plane-strain modulus: 2.4 MPa
wavelength/(2 pi h): 7.9577
its cube: 503.93
film plane-strain modulus: 3.628 GPa
modulus ratio film/substrate: 1512
film Poisson ratio (rough): 0.33
film Young's modulus: 3.23 GPa
k h: 0.1257
onset strain: 0.395 %
onset force per width: 1.432 N/m
full elasticity, modulus ratio 1512:
  k h at onset: 0.12527
  onset strain: 0.3932 %
  inferred/true film modulus: 1.00951
full elasticity, modulus ratio 151179:
  k h at onset: 0.02707
  onset strain: 0.0183 %
  inferred/true film modulus: 1.00044
substrate Poisson ratio (rough): 0.49
bonding factor at that ratio: 1.00038
bonding factor at Poisson ratio 0.30: 1.0889
decay depth 1/k: 0.796 um
slab depth H: 1.0 mm
k H: 1257
summed surface tension (rough): 0.04 N/m
its share of onset force: 2.8 %
applied compression: 2.0 %
wrinkle amplitude there: 202 nm
largest slope k A: 0.253
bending strain at film surface: 1.59 %
peak compressive film strain: 1.99 %
wavelength there/onset wavelength: 0.9839
modulus read there/true modulus: 0.9524
assumed error of wavelength: 2 %
assumed error of thickness: 2 %
assumed error of substrate modulus: 5 %
error of film modulus, linear rule: 9.8 %
error of film modulus, sampled: 9.9 %
error of film modulus: 0.36 GPa
```
